\section*{Exciton fine structure and polarization in a $C_{2v}$ dot, part 2}

We seek the fine structure of the lowest exciton in a $C_{2v}$ dot with twofold axis $z$, mirrors $M_x$ ($x\to-x$) and $M_y$ ($y\to-y$), and time reversal $T$. Angular momenta are in units of $\hbar$. The electron is $s$-like, $\mathbf S=\boldsymbol\sigma/2$; the hole has real orbitals $X,Y,Z$, spin $\mathbf s^h$ and $J=3/2$:
\begin{align}
|\tfrac32\rangle&=-\tfrac{X+iY}{\sqrt2}\uparrow, &
|\tfrac12\rangle&=\sqrt{\tfrac23}\,Z\uparrow-\tfrac{X+iY}{\sqrt6}\downarrow,\nonumber\\
|{-\tfrac32}\rangle&=\tfrac{X-iY}{\sqrt2}\downarrow, &
|{-\tfrac12}\rangle&=\sqrt{\tfrac23}\,Z\downarrow+\tfrac{X-iY}{\sqrt6}\uparrow .
\label{basis}
\end{align}
For hole ket $h$, valence state $v=Th$ and electron spinor $\chi$, $\langle v|p_a|\chi\rangle=h_{a\uparrow}\chi_\downarrow-h_{a\downarrow}\chi_\uparrow$. The dipole is $d_a=\langle a|\otimes\langle 0|$, $|0\rangle=(\uparrow_h\downarrow_e-\downarrow_h\uparrow_e)/\sqrt2$, and the strength $f=|d_a\psi|^2$.

$H=H_h+H_{\rm ex}$ has 12 invariants:
\begin{align}
H_h&=\tfrac12\Delta\left(\tfrac94-J_z^2\right)+\rho\,(J_x^2-J_y^2),\\
H_{\rm ex}&=-\sum_{i}\left(a_iJ_i+b_iJ_i^3+c_iV_i\right)S_i .
\label{Hex}
\end{align}
Here $V_x=\{J_x,J_y^2-J_z^2\}$ and cyclic, $\{A,B\}=\tfrac12(AB+BA)$.

With $c=\cos\theta$, $s=\sin\theta$ (no index), the lower hole doublet is $|{\Uparrow}\rangle=c|\tfrac32\rangle+s|{-\tfrac12}\rangle$, $|{\Downarrow}\rangle=c|{-\tfrac32}\rangle+s|\tfrac12\rangle$, with Pauli matrices $\tau_i$. Here $\cos2\theta=\Delta/W$, $\sin2\theta=-2\sqrt3\rho/W$, and $W=\sqrt{\Delta^2+12\rho^2}$ is the gap to the upper doublet, $(c,s)\to(-s,c)$.

The pair Hamiltonian $A_0+\sum_iA_i\tau_i\sigma_i$ has eigenstates (hole first) $|x\rangle,|y\rangle=({\Uparrow\downarrow}\pm{\Downarrow\uparrow})/\sqrt2$ and $|A_1\rangle,|A_2\rangle=({\Uparrow\uparrow}\mp{\Downarrow\downarrow})/\sqrt2$. Their representations $B_1,B_2,A_1,A_2$ couple only to $x$, $y$, $z$ and no polarization, respectively. Their energies $E$ give
\begin{align}
\delta_0&\equiv\tfrac12(E_x+E_y-E_{A_1}-E_{A_2})=-2A_z,\nonumber\\
\delta_1&\equiv E_x-E_y=2(A_x+A_y),\nonumber\\
\delta_2&\equiv E_{A_1}-E_{A_2}=2(A_y-A_x).
\label{deltas}
\end{align}
To first order in $H_{\rm ex}/W$, $J_i,J_i^3,V_i$ project to $j_i\tau_i,k_i\tau_i,v_i\tau_i$:
\begin{equation}
A_i=-\tfrac12\,(a_ij_i+b_ik_i+c_iv_i).
\label{Ai}
\end{equation}
\begin{align}
j_{x,y}&=\sqrt3sc\pm s^2, & j_z&=\tfrac32c^2-\tfrac12s^2,\nonumber\\
k_{x,y}&=\tfrac{7\sqrt3}4sc\pm(\tfrac34c^2+\tfrac52s^2), & k_z&=\tfrac{27}8c^2-\tfrac18s^2,\nonumber\\
v_{x,y}&=\mp\tfrac{\sqrt3}2sc-\tfrac34\cos2\theta, & v_z&=\sqrt3sc .
\label{jkv}
\end{align}
At $\theta=0$,
\begin{align}
\delta_0&=\tfrac32a_z+\tfrac{27}8b_z,\nonumber\\
\delta_1&=\tfrac34\left[(b_y+c_y)-(b_x-c_x)\right],\nonumber\\
\delta_2&=\tfrac34\left[(b_x-c_x)+(b_y+c_y)\right].
\label{pure}
\end{align}
A hole operator $O$ multiplying $S_x$ has the triple $(\alpha,\beta,\gamma)=(O_{\frac32,\frac12},O_{\frac32,-\frac32},O_{\frac12,-\frac12})$ and $\tau_x$ coefficient
\begin{equation}
\langle{\Uparrow}|O|{\Downarrow}\rangle=2\alpha sc+\beta c^2+\gamma s^2
\label{xrule}
\end{equation}
The rotation $e^{-i\pi J_z/2}$ multiplies $O_{mm'}$ by $e^{-i(m-m')\pi/2}$; the rotated operator has $\tau_y$ coefficient
\begin{equation}
2\alpha sc-\beta c^2-\gamma s^2 .
\label{yrule}
\end{equation}
The triples are
\begin{equation}
J_x:(\tfrac{\sqrt3}2,0,1),\quad J_x^3:(\tfrac{7\sqrt3}8,\tfrac34,\tfrac52),\quad V_x:(-\tfrac{\sqrt3}4,-\tfrac34,\tfrac34).
\label{triples}
\end{equation}

\section{Polarization}

\noindent\textbf{Q.} The axes are fixed. Are the two bright lines equally strong?

\noindent\textbf{A.} For $\Delta>0$, where $|\theta|<\pi/4$ and the lower doublet is mostly heavy hole, and to zeroth order in the exchange, only at $\theta=0$. For electron $\downarrow$, $d_a$ picks the hole $\uparrow$ part with factor $1/\sqrt2$; for electron $\uparrow$, the hole $\downarrow$ part with $-1/\sqrt2$. From (\ref{basis}), as vectors $(d_x,d_y,d_z)$,
\begin{align}
{\Uparrow\downarrow}&:\ -\tfrac c2(1,i,0)+\tfrac s{2\sqrt3}(1,-i,0), & {\Uparrow\uparrow}&:\ -\tfrac s{\sqrt3}(0,0,1),\nonumber\\
{\Downarrow\uparrow}&:\ -\tfrac c2(1,-i,0)+\tfrac s{2\sqrt3}(1,i,0), & {\Downarrow\downarrow}&:\ +\tfrac s{\sqrt3}(0,0,1).
\end{align}
In $|x\rangle$ the $y$ components cancel and $d_x=-(c-s/\sqrt3)/\sqrt2$. In $|y\rangle$ the $x$ components cancel and $d_y=-i(c+s/\sqrt3)/\sqrt2$. In $|A_1\rangle$, $d_z=-\sqrt{2/3}\,s$, and in $|A_2\rangle$ the two terms cancel. To zeroth order in the exchange,
\begin{equation}
f_x=\tfrac12\left(c-\tfrac s{\sqrt3}\right)^2,\quad f_y=\tfrac12\left(c+\tfrac s{\sqrt3}\right)^2,\quad f_z=\tfrac23s^2 ,
\label{f}
\end{equation}
with sum $c^2+\tfrac13s^2+\tfrac23s^2=1$. A pure heavy hole has circular dipoles for ${\Uparrow\downarrow}$ and ${\Downarrow\uparrow}$, which any nonzero $\delta_1$ turns into two linear ones of strength $\tfrac12$, and both other states are then dark in this order. Beyond it, the exchange can mix light-hole states into $|A_1\rangle$ and give it a weak $z$ dipole. For equal populations, and neglecting the ratio of the two photon energies, $f_x-f_y=-\sin2\theta/\sqrt3$ and $f_x+f_y=c^2+s^2/3=(2+\cos2\theta)/3$ give
\begin{equation}
P=\frac{f_x-f_y}{f_x+f_y}=-\frac{\sqrt3\sin2\theta}{2+\cos2\theta}.
\end{equation}
The values (\ref{f}) assume one matrix element for all three directions and one envelope for both hole components; the selection rules do not.

\section{Where the coefficients come from}

\noindent\textbf{Q.} Allowed is not the same as present. Does any interaction produce the $V$ terms?

\noindent\textbf{A.} The exchange kernel of the Bethe-Salpeter equation does. It is the Coulomb interaction between two transition densities $\sum_\sigma\psi_v^*\psi_c$. The spin sum is the one in $\langle v|p_a|\chi\rangle$, so the kernel acts on singlets only. With one common envelope it is $\sum_{ab}K_{ab}d_a^\dagger d_b$, the mirrors force $K_{ab}$ to be diagonal, and the factor 2 from the normalization of $d_a$ is absorbed:
\begin{equation}
\hat K=\sum_aK_a\,d_a^\dagger d_a=\sum_aK_a\Pi_a\left(\tfrac14-\mathbf s^h\!\cdot\mathbf S\right),\qquad \Pi_a=|a\rangle\langle a| .
\end{equation}
Each state has at most one dipole component, so in first order $E_x=K_xf_x$, $E_y=K_yf_y$, $E_{A_1}=K_zf_z$, $E_{A_2}=0$. The part with $\tfrac14$ is a $T$-even hole operator and shifts the four states equally in this order. The rest has the form (\ref{Hex}) with $a_xJ_x+b_xJ_x^3+c_xV_x$ equal to $\sum_aK_a\Pi_as^h_x$ restricted to the quartet. Since $s^h_x$ flips the spin with factor $\tfrac12$, each element is half the overlap, in orbital $a$, of opposite-spin parts of (\ref{basis}). For $X$: $\alpha=\tfrac12\cdot\tfrac1{\sqrt2}\cdot\tfrac1{\sqrt6}$, $\beta=-\tfrac12\cdot\tfrac12$, $\gamma=-\tfrac12\cdot\tfrac16$. For $Y$, the amplitudes are all $-i$ times a positive number, and $(-i)^*(-i)=1$ makes all three positive. $Z$ appears only in $\gamma=\tfrac12\cdot\tfrac23$. So
\begin{equation}
X:(\tfrac{\sqrt3}{12},-\tfrac14,-\tfrac1{12}),\quad Y:(\tfrac{\sqrt3}{12},\tfrac14,\tfrac1{12}),\quad Z:(0,0,\tfrac13).
\end{equation}
Compare with (\ref{triples}). The sum is $J_x/3$. The difference $Y-Z=(\tfrac{\sqrt3}{12},\tfrac14,-\tfrac14)$ is $-V_x/3$. The $X$ triple is $\tfrac34J_x-\tfrac13J_x^3$, as $\tfrac{3\sqrt3}8-\tfrac{7\sqrt3}{24}=\tfrac{\sqrt3}{12}$, $-\tfrac13\cdot\tfrac34=-\tfrac14$, $\tfrac34-\tfrac56=-\tfrac1{12}$. Then $Y+Z=-\tfrac5{12}J_x+\tfrac13J_x^3$. Writing $K_yY+K_zZ=\tfrac12(K_y+K_z)(Y+Z)+\tfrac12(K_y-K_z)(Y-Z)$, and using the rotation that permutes the axes cyclically,
\begin{equation}
a_i=\tfrac34K_i-\tfrac5{24}(K_j+K_k),\quad b_i=-\tfrac13K_i+\tfrac16(K_j+K_k),\quad c_i=\tfrac16(K_k-K_j),
\label{abc}
\end{equation}
for $ijk$ cyclic. At $\theta=0$, $b_x-c_x=\tfrac13(K_y-K_x)=-(b_y+c_y)$, and in $\delta_0$ the coefficient of $K_z$ is $\tfrac98-\tfrac98$ and that of $K_x+K_y$ is $-\tfrac5{16}+\tfrac9{16}$. Equation (\ref{pure}) gives $\delta_0=\tfrac14(K_x+K_y)$, $\delta_1=\tfrac12(K_x-K_y)$, $\delta_2=0$, in agreement with $E_a=K_af_a$. The $c_i$ are needed for this agreement.

\noindent\textbf{Q.} That model gives no dark-dark splitting for a pure heavy hole. What does?

\noindent\textbf{A.} A cubic crystal allows $-q\sum J_{i'}^3S_{i'}$ in the $\langle100\rangle$ axes $i'$, which we add with $q$ as a parameter. Let the mirror axes be $x\parallel[110]$, at $45^\circ$ to the cube axes. Let $U_1$ and $U_3$ be the parts of $J_x^3$ that raise $m$ by 1 and 3. By the phases used for (\ref{yrule}), $J_y^3$ contains $-iU_1$ and $+iU_3$, so $J_x^3S_x+J_y^3S_y=U_1S_-+U_3S_++\text{h.c.}$ A joint rotation by $\varphi$ about $z$ leaves $U_1S_-$ alone and multiplies $U_3S_+$ by $e^{-4i\varphi}$, which is $-1$ at $45^\circ$. In the mirror axes the operator multiplying $S_x$ therefore has the triple $(\tfrac{7\sqrt3}8,-\tfrac34,\tfrac52)$. In units of $q$, (\ref{triples}) requires $b-c=-1$, $\tfrac a2+\tfrac{7b}8-\tfrac c4=\tfrac78$, $a+\tfrac{5b}2+\tfrac{3c}4=\tfrac52$. Inserting $b=c-1$ gives $a+\tfrac54c=\tfrac72$ and $a+\tfrac{13}4c=5$, so $c=\tfrac34$. The operator multiplying $S_y$ is the $90^\circ$ image, and
\begin{equation}
a_x=a_y=\tfrac{41}{16}q,\quad b_x=b_y=-\tfrac14q,\quad c_x=-c_y=\tfrac34q,\quad b_z=q .
\label{cubic}
\end{equation}
Equations (\ref{xrule}) and (\ref{yrule}) then give the contributions $\delta_0=qk_z$, $\delta_1=-\tfrac{7\sqrt3}2q\,sc$, $\delta_2=-q(\tfrac32c^2-5s^2)$, hence $\delta_2=-\tfrac32q$ at $\theta=0$.

\section{Numbers, and the limits of the result}

\noindent\textbf{Q.} Show me a case, and how far first order can be trusted.

\noindent\textbf{A.} Take round model parameters, $K=(420,380,400)$, $q=-1$, $\Delta=30000$, all energies in $\mu$eV; the digits serve to compare formulas. Adding (\ref{abc}) and (\ref{cubic}), for instance $a_x=315-162.5-2.5625=149.938$,
\begin{align}
a&=(149.938,\ 111.604,\ 133.333),\nonumber\\
b&=(-9.750,\ 10.250,\ -1.000),\nonumber\\
c&=(2.583,\ 4.083,\ -6.667).
\end{align}
For $\rho=0$, (\ref{pure}) gives $\delta_0=200-3.375=196.625$, $\delta_1=\tfrac34(14.333+12.333)=20.000$, $\delta_2=\tfrac34(14.333-12.333)=1.500$. Dropping the $c_i$ would give $\delta_1=15.000$ and $\delta_2=0.375$, and the best fit of this interaction without $V$ terms leaves a residual of Frobenius norm $10.084$.

For $\rho=1000$, $\theta=-0.05748$, $c=0.99835$, $s=-0.05745$, $W=30199.3$. Equation (\ref{f}) gives $f=(0.53201,\,0.46579,\,0.00220)$ and $P=0.0664$. Equation (\ref{Ai}) gives $A=(10.935,\,12.114,\,-98.209)$, hence $\delta_0=196.42$, $\delta_1=46.10$, $\delta_2=2.36$. The second road agrees: $K_af_a=(223.446,\,176.999,\,0.880)$, so the kernel gives $\delta_1=46.447$ and the cubic term adds $\tfrac{7\sqrt3}2sc=-0.348$; for $\delta_2$, $0.880+1.479=2.359$. A light-hole weight $s^2=0.0033$ has more than doubled $\delta_1$, because the linear term in $\theta$ multiplies the large isotropic exchange. This counts only light-hole weight that shares the heavy-hole envelope; in a real dot part of the admixture comes with other envelopes, so a total light-hole fraction cannot be inserted for $s^2$.

For the error, use the block structure. In each representation the lower state meets one upper state; with $X$ the interaction, the block has diagonal $X_{11}$, $W+X_{22}$ and coupling $X_{12}$, so $E=X_{11}-|X_{12}|^2/W+O(X^3/W^2)$. Diagonalizing the full $8\times8$ matrix gives $195.999$, $46.125$, $2.351$, against $196.001$, $46.126$, $2.351$ in second order. The first-order values are off by $0.2\%$, $0.06\%$ and $0.3\%$ of the exact ones, and halving the interaction divides the error by $4.009$. The small figure for $\delta_1$ is an accident of this $\rho$, at which the second-order shifts of $E_x$ and $E_y$ nearly cancel; at $\rho=0$ the error in $\delta_1$ is $0.4\%$ of the exact value. The exact splittings are $47.4$, $11.15$ and $0.57$ GHz, and the bright pair beats with period $h/\delta_1=89.7$ ps.

\noindent\textbf{Q.} Two things in the exact numbers look odd. At $\rho=0$, $\delta_0$ and $\delta_1$ move to $196.189$ and $19.912$, while $\delta_2$ stays at $1.500$. And the exact strengths $0.53003$, $0.46345$, $0.00216$ add to less than one.

\noindent\textbf{A.} At $\theta=0$ all $d_a$ vanish on ${\Uparrow\uparrow}$ and ${\Downarrow\downarrow}$, so $\hat K$ annihilates them. The cubic term changes the total $z$ projection by $0$ or $\pm4$ only, so it keeps these two states, of projection $\pm2$, among themselves. Thus $\delta_2$ has no correction in this model. For the others, $(c,s)\to(-s,c)$ in (\ref{f}) gives the upper strengths $f'_a=\tfrac23-f_a$, and the kernel has $|X_{12}|^2=K_a^2f_af'_a$. At $\theta=0$ this lowers $E_x$ by $420^2/(12\cdot30000)=0.490$ and $E_y$ by $0.401$, which changes $\delta_0$ by $-0.446$ and $\delta_1$ by $-0.089$, against the exact $-0.436$ and $-0.088$; the estimate omits the cubic coupling and third order. The same coupling admixes the upper state with amplitude $-K_ad_a'^*d_a/W$, where $d_a,d_a'$ are the two dipoles, so $d_a\to d_a(1-K_af'_a/W)$ and $f_a\to f_a(1-2K_af'_a/W)$. For $x$, $0.53201\,(1-2\cdot420\cdot0.1347/30199)=0.5300$; for $z$, $0.00220\,(1-0.0176)=0.00216$. The missing strength has gone to the upper states, and $P$ becomes $0.0670$.

\noindent\textbf{Q.} When does the polarization result fail?

\noindent\textbf{A.} It fails when the mirrors are lost. A shear term $2\eta\{J_x,J_y\}$ keeps only the twofold axis, under which $x$ and $y$ are both odd, so $|x\rangle$ and $|y\rangle$ mix. The term equals $\eta(J_{x'}^2-J_{y'}^2)$ with $x'$ at $+45^\circ$. To first order in the mixing, the response comes from the axially symmetric part of the exchange, so $\eta=\rho$ contributes the same $46.1-20.0=26.1$, but along $x'$. In the $(x,y)$ basis this is an off-diagonal element $26.1/2$ beside the diagonal difference $46.1$, and, with $|y\rangle$ rephased to $-i|y\rangle$ so that both dipoles are real, the upper state has mixing angle $\phi=\tfrac12\arctan(26.1/46.1)=14.8^\circ$. The dipole is tilted from this angle, also at first order in the mixing. The term in $\rho$ scales $d_x,d_y$ by $1\pm\epsilon$ with $\epsilon=-s/\sqrt3=0.033$, and $\eta$ does the same along $x',y'$, so $(\cos\phi,\sin\phi)$ is multiplied by the matrix with diagonal $1+\epsilon$, $1-\epsilon$ and off-diagonal $\epsilon$. The component along $(-\sin\phi,\cos\phi)$ is $\epsilon(\cos2\phi-\sin2\phi)=0.0125$ rad, or $0.7^\circ$. The sum is $15.5^\circ$, and the full calculation at $\eta=1000$ puts the dipole at $15.5^\circ$ from $x$, still linear. A field along $z$ adds $\tau_z$ and $\sigma_z$, which break $T$ and the mirrors, couple $|x\rangle$ to $|y\rangle$ with the states ${\Uparrow\downarrow}$, ${\Downarrow\uparrow}$ as the limit of a Zeeman energy large against $\delta_1$ but small against $W$, and make the lines elliptical. With the mirrors intact, a gap $W$ comparable to the exchange, or a nearby split-off band, makes the projected results (\ref{Ai}), (\ref{jkv}) and (\ref{f}) a poor guide to the four lowest states but leaves the selection rules intact; at $\Delta=100$, $\rho=\Delta/30$ the lowest $B_1$ and $B_2$ states keep strengths of only $0.02$ and $0.03$. The numerical check tests the counts, the projections, the expansions (\ref{abc}) and (\ref{cubic}), and the selection rules for random invariant Hamiltonians that include the split-off states.

\section*{Calculated quantities}
\begin{verbatim}
invariants 8x8, 4x4: 12 4
Kx, Ky, Kz (ueV): 420, 380, 400
q, Delta, rho, eta (ueV): -1, 30000, 1000, 1000
a x,y,z (ueV): 149.938, 111.604, 133.333
b x,y,z (ueV): -9.750, 10.250, -1.000
c x,y,z (ueV): 2.583, 4.083, -6.667
fit residual without V terms (ueV): 10.084
rho=0 Ax,Ay,Az (ueV): 4.625, 5.375, -98.312
rho=0 d0,d1,d2 first order (ueV): 196.625, 20.000, 1.500
rho=0 d0,d1,d2 exact 8x8 (ueV): 196.189, 19.912, 1.500
rho=0 d0,d1,d2 if c dropped (ueV): 196.625, 15.000, 0.375
theta (rad): -0.05748; cos, sin: 0.99835, -0.05745
hole gap W (ueV): 30199.3
mixed Ax,Ay,Az (ueV): 10.935, 12.114, -98.209
mixed d0,d1,d2 first order (ueV): 196.419, 46.099, 2.359
mixed d0,d1,d2 second order (ueV): 196.001, 46.126, 2.351
mixed d0,d1,d2 exact 8x8 (ueV): 195.999, 46.125, 2.351
error ratio on halving exchange: 4.009
fx,fy,fz formula: 0.53201, 0.46579, 0.00220
fx,fy,fz exact 8x8: 0.53003, 0.46345, 0.00216
K_a f_a x,y,z (ueV): 223.446, 176.999, 0.880
linear polarization P formula: 0.0664
P exact 8x8: 0.0670
exact d0,d1,d2 over h (GHz): 47.392, 11.153, 0.569
bright beat period h/d1 (ps): 89.7
upper bright axis from x with shear eta (deg): 15.53
\end{verbatim}
